# Why stoichiometric HfO2 cells cannot fix separate Hf and O baselines: a program that tests the result

```python
"""Atomic baselines fitted only to stoichiometric HfO2 cells.

Result under test: for B = a*e_Hf + b*e_O and cells (a, b) = (n, 2n), the
baselines are undetermined along (2, -1); only s = e_Hf + 2*e_O is fixed.
Energies are in eV, lengths in angstrom unless a name says otherwise.
a, b: numbers of Hf and O atoms; n: formula units (f.u.) in a cell.
The material energies are rough typical model inputs, not computed results.
"""
from itertools import product
import numpy as np
import sympy as sp
from scipy import constants as const

# Model inputs
names = ["monoclinic", "polar orthorhombic", "tetragonal", "cubic",
         "monoclinic supercell"]
units = np.array([4, 4, 2, 4, 32])
relative = np.array([0.0, 0.08, 0.16, 0.25, 0.0])
e_ground = -31.0
e_hf_metal = -10.0
e_o_half_molecule = -5.0
vacancy_formation = 6.0
energies = units * (e_ground + relative)
counts = np.column_stack([units, 2 * units]).astype(float)
null = np.array([2.0, -1.0])
e_vacancy_cell = 32 * e_ground + vacancy_formation - e_o_half_molecule

# Kernel by exact symbolic elimination
kernel = sp.Matrix(counts.astype(int).tolist()).nullspace()
assert len(kernel) == 1
assert kernel[0][0] * (-1) - kernel[0][1] * 2 == 0
rank = np.linalg.matrix_rank(counts)
assert rank == 1

# Least-squares fits with total-energy and per-atom weights
atoms = counts.sum(axis=1)
X = counts / atoms[:, None]
y = energies / atoms
e_min = np.linalg.lstsq(X, y, rcond=None)[0]
e_min_total = np.linalg.lstsq(counts, energies, rcond=None)[0]
s_atom = e_min @ [1, 2]
s_total = e_min_total @ [1, 2]
assert abs(s_atom - np.mean(energies / units)) < 1e-10
assert abs(s_total - units @ energies / (units @ units)) < 1e-10
assert np.allclose(e_min, s_atom * np.array([1, 2]) / 5, atol=1e-10)

# Gradient descent from the elemental references
start = np.array([e_hf_metal, e_o_half_molecule])
e_gd = start.copy()
for _ in range(300):
    e_gd = e_gd - 0.3 * X.T @ (X @ e_gd - y)
e_gd_formula = s_atom * np.array([1, 2]) / 5 + null * (null @ start) / 5
assert np.allclose(e_gd, e_gd_formula, atol=1e-9)

# Vanishing ridge penalty with unequal element weights
penalty = np.array([1.0, 4.0])
e_ridge = np.linalg.solve(X.T @ X + 1e-8 * np.diag(penalty), X.T @ y)
e_ridge_formula = (s_atom * np.array([1, 2]) / penalty
                   / (1 / penalty[0] + 4 / penalty[1]))
assert np.allclose(e_ridge, e_ridge_formula, atol=1e-5)

# Different baselines, same squared and absolute losses
for power in (1, 2):
    losses = [np.sum(abs(X @ e - y) ** power) for e in (e_min, e_gd)]
    assert abs(losses[0] - losses[1]) < 1e-9
rms_mev = 1000 * np.sqrt(np.mean((X @ e_min - y) ** 2))

# One off-stoichiometric anchor at a time
anchors = {"O2 molecule": (0, 2, 2 * e_o_half_molecule),
           "Hf metal": (1, 0, e_hf_metal),
           "Hf32O63": (32, 63, e_vacancy_cell)}
anchored = {}
for label, (a, b, energy) in anchors.items():
    rows = np.vstack([X, np.array([a, b]) / (a + b)])
    target = np.append(y, energy / (a + b))
    assert np.linalg.matrix_rank(rows) == 2
    fit = np.linalg.lstsq(rows, target, rcond=None)[0]
    e_o = (a * s_atom - energy) / (2 * a - b)
    assert np.allclose(fit, [s_atom - 2 * e_o, e_o], atol=1e-7)
    anchored[label] = fit

# Vacancy anchor when total-energy weights or one polymorph are used
vac_row = np.array([32.0, 63.0])


def oxygen_from_vacancy(rows, target):
    fit = np.linalg.lstsq(np.vstack([rows, vac_row]),
                          np.append(target, e_vacancy_cell), rcond=None)[0]
    return fit[1]


e_o_total = oxygen_from_vacancy(counts, energies)
e_o_mono = oxygen_from_vacancy(counts[[0, 4]], energies[[0, 4]])
amplification = (anchored["Hf32O63"][1] - e_o_mono) / (s_atom - e_ground)
assert abs(amplification - 32) < 1e-5

# Small pair-feature surrogate on distorted fluorite cells
lattice = 5.1
fcc = [(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)]
fraction = np.array(fcc + list(product((.25, .75), repeat=3)))
is_hf = np.arange(12) < 4


def pair_features(positions, hafnium, box):
    """Gaussian pair sums for Hf-Hf, Hf-O and O-O in a periodic box."""
    shifts = box * np.array(list(product(range(-2, 3), repeat=3)))
    delta = positions[:, None, None] - positions[None, :, None] + shifts
    r = np.linalg.norm(delta, axis=-1)
    g = np.where(r > 1e-6, np.exp(-(r / 2.0) ** 2), 0).sum(axis=-1)
    h, o = hafnium, ~hafnium
    return np.array([g[h][:, h].sum() / 2, g[h][:, o].sum(),
                     g[o][:, o].sum() / 2])


rng = np.random.default_rng(4)
features, train_energy = [], []
for _ in range(16):
    strain = rng.uniform(-0.03, 0.03)
    shift = rng.normal(0, 0.05, (12, 3))
    box = lattice * (1 + strain)
    features.append(pair_features(fraction * box + shift, is_hf, box))
    train_energy.append(4 * (e_ground + relative[3])
                        + 3 * np.sum(shift ** 2) + 750 * strain ** 2)
features, train_energy = np.array(features), np.array(train_energy)

perfect = fraction * lattice
o2 = np.array([[0.0, 0, 0], [1.21, 0, 0]])
no_hf = np.array([False, False])
predictions, forces = [], []
for baseline in (e_min, e_gd):
    residual = train_energy - baseline @ [4, 8]
    weights = np.linalg.lstsq(features, residual, rcond=None)[0]

    def total(positions, hafnium, box):
        number = np.array([hafnium.sum(), (~hafnium).sum()])
        return (baseline @ number
                + weights @ pair_features(positions, hafnium, box))

    bulk = total(perfect, is_hf, lattice)
    vacancy = total(perfect[:-1], is_hf[:-1], lattice)
    molecule = total(o2, no_hf, 40.0)
    predictions.append([bulk, vacancy, vacancy + molecule / 2 - bulk])
    moved = []
    for step in (0.099, 0.101):
        trial = perfect.copy()
        trial[5, 0] += step
        moved.append(total(trial, is_hf, lattice))
    forces.append(-(moved[1] - moved[0]) / 0.002)
shift_bulk, shift_vac, shift_balanced = np.subtract(*predictions[::-1])
t_null = null @ (e_gd - e_min) / 5
assert abs(t_null) > 1
assert abs(shift_bulk) < 1e-6
assert abs(shift_vac - t_null) < 1e-6
assert abs(shift_balanced) < 1e-6
assert abs(forces[0] - forces[1]) < 1e-5 and abs(forces[0]) > 1e-3

# Joint fit of baselines and pair features
joint = np.column_stack([np.full(16, 4.0), np.full(16, 8.0), features])
joint_rank = np.linalg.matrix_rank(joint)
last = np.linalg.svd(joint)[2][-1]
expected = np.array([2, -1, 0, 0, 0]) / np.sqrt(5)
assert joint_rank == 4
assert abs(abs(last @ expected) - 1) < 1e-8
vacancy_row = np.append([4.0, 7.0],
                        pair_features(perfect[:-1], is_hf[:-1], lattice))
joint_rank_vac = np.linalg.matrix_rank(np.vstack([joint, vacancy_row]))
assert joint_rank_vac == 5

# Effects neglected by the example
temperature, pressure_torr = 700.0, 1e-6
kt_joule = const.k * temperature
kt = kt_joule / const.e
pressure = pressure_torr * const.atm / 760
mass_o = 15.999 * const.atomic_mass
inertia = mass_o / 2 * (1.21e-10) ** 2
theta = const.hbar ** 2 / (2 * inertia * const.k)
levels = np.arange(1, 400, 2)
z_rot = np.sum((2 * levels + 1)
               * np.exp(-levels * (levels + 1) * theta / temperature))
assert abs(z_rot / (temperature / (2 * theta)) - 1) < 0.01
z_trans = ((2 * np.pi * 2 * mass_o * kt_joule / const.h ** 2) ** 1.5
           * kt_joule / pressure)
z_vib = 1 / (1 - np.exp(-0.2 / kt))
mu_shift = -0.5 * kt * np.log(z_trans * z_rot * z_vib * 3)
vibration = 9 * kt
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10
permittivity, charge, box_length = 20.0, 2, 2 * lattice
image = charge ** 2 * 2.837 * coulomb / (2 * permittivity * box_length)
decades = 1 / (kt * np.log(10))

# Printed results
print("INPUTS (rough typical model values)")
for name, n, rel, energy in zip(names, units, relative, energies):
    print(f"{name}: n = {n}, relative = {rel:.2f} eV/f.u., "
          f"E = {energy:.2f} eV")
print(f"Monoclinic energy: {e_ground:.2f} eV/f.u.")
print(f"Hf metal reference: {e_hf_metal:.2f} eV/atom")
print(f"Half O2 reference: {e_o_half_molecule:.2f} eV/atom")
print(f"Input vacancy formation energy: {vacancy_formation:.2f} eV")
print(f"Hf32O63 energy: {e_vacancy_cell:.2f} eV")
print("FIT TO STOICHIOMETRIC CELLS")
print(f"Rank of count matrix: {rank}")
print(f"s, per-atom weights: {s_atom:.4f} eV/f.u.")
print(f"s, total-energy weights: {s_total:.4f} eV/f.u.")
print(f"RMS residual, per-atom fit: {rms_mev:.2f} meV/atom")
print("Splits: e_Hf, e_O, baseline-only vacancy formation energy")
for label, e in (("Minimum norm", e_min), ("Gradient descent", e_gd),
                 ("Ridge, penalties 1 and 4", e_ridge)):
    print(f"{label}: {e[0]:.3f}, {e[1]:.3f}, "
          f"{e_o_half_molecule - e[1]:.3f} eV")
print(f"Null shift t, minimum norm to descent: {t_null:.3f} eV")
print("ONE ANCHOR ADDED (per-atom weights): e_Hf, e_O")
for label, e in anchored.items():
    print(f"{label}: {e[0]:.3f}, {e[1]:.3f} eV")
print(f"e_O, vacancy anchor, total-energy weights: {e_o_total:.3f} eV")
print(f"e_O, vacancy anchor, monoclinic only: {e_o_mono:.3f} eV")
print(f"Amplification of error in s: {amplification:.2f}")
print("PAIR-FEATURE SURROGATE (shift from changing baseline)")
print(f"Hf4O8 energy shift: {abs(shift_bulk):.3f} eV")
print(f"Hf4O7 energy shift: {shift_vac:.3f} eV")
print(f"Balanced-reaction shift: {abs(shift_balanced):.3f} eV")
print(f"Force change: {abs(forces[1] - forces[0]):.3f} eV/angstrom")
print(f"Joint-fit rank, 5 columns: {joint_rank}")
print(f"Joint-fit rank with Hf4O7 added: {joint_rank_vac}")
print("NEGLECTED EFFECTS")
print(f"Temperature: {temperature:.0f} K; O2: {pressure_torr:.0e} Torr")
print(f"Oxygen chemical potential shift: {mu_shift:.3f} eV/atom")
print(f"Classical vibrational energy: {vibration:.3f} eV/f.u.")
print(f"Image energy, charge {charge}, permittivity {permittivity:.0f}, "
      f"box {box_length / 10:.2f} nm: {image:.3f} eV")
print(f"Boltzmann factor change per 1 eV: {decades:.2f} decades")
print("all tests passed")
```

Running it gives:

```
INPUTS (rough typical model values)
monoclinic: n = 4, relative = 0.00 eV/f.u., E = -124.00 eV
polar orthorhombic: n = 4, relative = 0.08 eV/f.u., E = -123.68 eV
tetragonal: n = 2, relative = 0.16 eV/f.u., E = -61.68 eV
cubic: n = 4, relative = 0.25 eV/f.u., E = -123.00 eV
monoclinic supercell: n = 32, relative = 0.00 eV/f.u., E = -992.00 eV
Monoclinic energy: -31.00 eV/f.u.
Hf metal reference: -10.00 eV/atom
Half O2 reference: -5.00 eV/atom
Input vacancy formation energy: 6.00 eV
Hf32O63 energy: -981.00 eV
FIT TO STOICHIOMETRIC CELLS
Rank of count matrix: 1
s, per-atom weights: -30.9020 eV/f.u.
s, total-energy weights: -30.9945 eV/f.u.
RMS residual, per-atom fit: 32.14 meV/atom
Splits: e_Hf, e_O, baseline-only vacancy formation energy
Minimum norm: -6.180, -12.361, 7.361 eV
Gradient descent: -12.180, -9.361, 4.361 eV
Ridge, penalties 1 and 4: -15.451, -7.725, 2.725 eV
Null shift t, minimum norm to descent: -3.000 eV
ONE ANCHOR ADDED (per-atom weights): e_Hf, e_O
O2 molecule: -20.902, -5.000 eV
Hf metal: -10.000, -10.451 eV
Hf32O63: -15.174, -7.864 eV
e_O, vacancy anchor, total-energy weights: -10.824 eV
e_O, vacancy anchor, monoclinic only: -11.000 eV
Amplification of error in s: 32.00
PAIR-FEATURE SURROGATE (shift from changing baseline)
Hf4O8 energy shift: 0.000 eV
Hf4O7 energy shift: -3.000 eV
Balanced-reaction shift: 0.000 eV
Force change: 0.000 eV/angstrom
Joint-fit rank, 5 columns: 4
Joint-fit rank with Hf4O7 added: 5
NEGLECTED EFFECTS
Temperature: 700 K; O2: 1e-06 Torr
Oxygen chemical potential shift: -1.346 eV/atom
Classical vibrational energy: 0.543 eV/f.u.
Image energy, charge 2, permittivity 20, box 1.02 nm: 0.401 eV
Boltzmann factor change per 1 eV: 7.20 decades
all tests passed
```
